**Top-of-barrier equation of a ballistic transistor: numerical tests and example**

The program tests \(U=-(\alpha_GV_G+\alpha_SV_S+\alpha_DV_D)+(N_S+N_D-N_0)/C_\Sigma\), where \(U\) is the shift of the barrier top from zero bias, \(\alpha_i\) is the capacitance share of terminal \(i\), \(C_\Sigma\) is the total capacitance per area, \(N_S\) and \(N_D\) are the densities injected by source and drain, and \(N_0\) is the zero-bias density. A discrete Laplace problem asserts that the potential of a floating node follows from the capacitances measured on a held node. Trajectories followed back in time through a model barrier assert that each contact fills one half of the states at the maximum, and that this fails on the source side. Direct sums over wavevectors assert the logarithmic density formula and, in an absolute charge balance with offsets and fixed charge, the complete equation. Further assertions cover the slope of the residual on a scan, the common voltage shift, the gate and drain responses by finite differences, and the ordering of the densities when the drain is switched on. For the example the output gives \(U=-0.3545\) eV and a density of \(4.80\times10^{-4}\) Å\(^{-2}\). It also shows that the density, halved when the drain is switched on at frozen barrier, recovers to 93% of its zero-drain-bias value once the barrier adjusts with the capacitance shares, \(C_\Sigma\) and the shape of the charge held fixed. This recovery is a property of the fixed-coupling model: in a real channel the barrier top moves toward the source as the drain bias rises, and the density there can even exceed its zero-drain-bias value.

## Program and output

```python
"""Self-consistent top-of-barrier equation of a ballistic transistor.

Result under test (e = 1, energies in eV, lengths in angstrom):
  U = -(aG*VG + aS*VS + aD*VD) + (N_S + N_D - N0)/C_sum
  N_i = (D/2) kT ln(1 + exp((EF - V_i - eps0 - U)/kT)),  i = S, D
U      change of electron potential energy at the barrier top from zero bias
a_i    C_i/C_sum, share of terminal i in the total capacitance C_sum
N_i    areal density of carriers at the top that were injected by contact i
N0     areal density at the top with all terminals at zero volts
D      two-dimensional density of states, both spins and all valleys
eps0   subband edge at the top at zero bias; EF = 0 is the energy zero
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius") * 1e10
hbar2_over_me = hartree * bohr**2            # eV angstrom^2
coulomb = hartree * bohr                     # e^2/(4 pi eps_0), eV angstrom

# ---- model parameters ----
mass, valleys, temperature = 0.2, 2, 300.0
permittivity, thickness = 4.0, 10.0
aG, aD = 0.88, 0.035
aS = 1.0 - aG - aD
eps0 = 0.30
VG_on, VD_on = 0.6, 0.5

kT = const.value("Boltzmann constant in eV/K") * temperature
dos = valleys * mass / (np.pi * hbar2_over_me)
C_gate = permittivity / (4 * np.pi * coulomb * thickness)
C_sum = C_gate / aG


def stream(U, V, edge=eps0):
    """Density at the top injected by a contact at voltage V."""
    return 0.5 * dos * kT * np.logaddexp(0.0, (-V - edge - U) / kT)


def residual(U, VG, VD, VS=0.0, edge=eps0, shares=(aG, aS, aD)):
    gG, gS, gD = shares
    n0 = 2 * stream(0.0, 0.0, edge)
    n = stream(U, VS, edge) + stream(U, VD, edge)
    return U + gG * VG + gS * VS + gD * VD - (n - n0) / C_sum


def solve(VG, VD, VS=0.0, edge=eps0, shares=(aG, aS, aD)):
    return brentq(residual, -4.0, 4.0, args=(VG, VD, VS, edge, shares),
                  xtol=1e-14, rtol=1e-13)


# ---- test: capacitance relations from a discrete Laplace problem ----
nx, ny = 25, 13
size = nx * ny
lap = np.zeros((size, size))


def site(i, j):
    return i * ny + j


for i in range(nx):
    for j in range(ny):
        for ii, jj in ((i + 1, j), (i, j + 1)):
            if ii < nx and jj < ny:
                p, q = site(i, j), site(ii, jj)
                lap[p, p] += 1
                lap[q, q] += 1
                lap[p, q] -= 1
                lap[q, p] -= 1
gate = [site(i, ny - 1) for i in range(1, nx - 1)]
source = [site(0, j) for j in range(ny)]
drain = [site(nx - 1, j) for j in range(ny)]
electrodes = [gate, source, drain]
fixed = set(gate + source + drain)
free = [p for p in range(size) if p not in fixed]
node = site(9, 8)
node_pos = free.index(node)


def floating_node(voltages, charge):
    """Node potential for given terminal voltages and node charge."""
    phi = np.zeros(size)
    for group, v in zip(electrodes, voltages):
        phi[group] = v
    rhs = -(lap @ phi)[free]
    rhs[node_pos] += charge
    return np.linalg.solve(lap[np.ix_(free, free)], rhs)[node_pos]


others = [p for p in free if p != node]
phi_held = np.zeros(size)
phi_held[node] = 1.0
phi_held[others] = np.linalg.solve(lap[np.ix_(others, others)],
                                   -lap[others, node])
charges = lap @ phi_held
C_lap = np.array([-charges[group].sum() for group in electrodes])
shares_lap = np.array([floating_node(v, 0.0) for v in np.eye(3)])
assert np.allclose(shares_lap, C_lap / C_lap.sum(), atol=1e-10)
assert abs(shares_lap.sum() - 1) < 1e-10
v_try, q_try = np.array([0.7, -0.2, 0.4]), -0.9
assert abs(floating_node(v_try, q_try)
           - (C_lap @ v_try + q_try) / C_lap.sum()) < 1e-10


# ---- test: which contact fills which state (unit mass, model barrier) ----
def barrier(x):
    t = np.tanh(x)
    return 1 - t**2 - 0.25 * (1 + t)


def from_source(x0, k):
    """Follow each state back in time; True if it began in the source."""
    x, p, dt = np.full(k.shape, x0), -k.copy(), 0.01

    def force(y):
        t = np.tanh(y)
        return (1 - t**2) * (2 * t + 0.25)

    for _ in range(5000):
        p = p + 0.5 * dt * force(x)
        x = x + dt * p
        p = p + 0.5 * dt * force(x)
    assert np.all(np.abs(x) > 5)
    return x < 0


k_half = 0.05 + 0.1 * np.arange(20)
k_all = np.concatenate([-k_half[::-1], k_half])
x_grid = np.linspace(-3, 3, 600001)
x_top = x_grid[np.argmax(barrier(x_grid))]
assert np.array_equal(from_source(x_top, k_all), k_all > 0)
x_off = -1.0
k_turn = np.sqrt(2 * (barrier(x_top) - barrier(x_off)))
origin_off = from_source(x_off, k_all)
assert np.array_equal(origin_off, k_all > -k_turn)
turned_back = int(np.sum(origin_off & (k_all < 0)))
assert turned_back > 0

# ---- test: half-plane density by direct sum over wavevectors ----
k_max = np.sqrt(2 * mass * 2.0 / hbar2_over_me)
n_k = 400
dk = k_max / n_k
k_mid = (np.arange(n_k) + 0.5) * dk
kinetic = hbar2_over_me / (2 * mass) * (k_mid[:, None]**2 + k_mid[None, :]**2)


def half_plane_density(edge, mu):
    occupation = expit((mu - edge - kinetic) / kT)
    return 2 * valleys * 2 * occupation.sum() * dk**2 / (2 * np.pi)**2


for U_try in (-0.1, -0.3, -0.45):
    direct = half_plane_density(eps0 + U_try, 0.0)
    assert abs(direct / stream(U_try, 0.0) - 1) < 1e-6

# ---- test: whole equation against the absolute charge balance ----
C_abs = C_sum * np.array([aG, aS, aD])
offsets = np.array([-0.30, 0.10, -0.05])
fixed_charge = 1e-5


def absolute_potential(V):
    def balance(phi):
        n = half_plane_density(-phi, -V[1]) + half_plane_density(-phi, -V[2])
        return C_abs @ (phi - V - offsets) + n - fixed_charge
    return brentq(balance, -1.5, 1.5, xtol=1e-13)


phi_zero = absolute_potential(np.zeros(3))
for V in (np.array([0.6, 0.05, 0.5]), np.array([0.4, 0.0, 0.03])):
    U_abs = -(absolute_potential(V) - phi_zero)
    U_red = solve(V[0], V[2], V[1], edge=-phi_zero)
    assert abs(U_abs - U_red) < 1e-7

# ---- test: one root, and invariance under a common voltage shift ----
U_scan = np.linspace(-2, 2, 4001)
slopes = np.diff(residual(U_scan, VG_on, VD_on)) / np.diff(U_scan)
assert slopes.min() > 1 - 1e-9
U_on = solve(VG_on, VD_on)
shift = 0.17
U_shifted = solve(VG_on + shift, VD_on + shift, shift)
assert abs(U_shifted - (U_on - shift)) < 1e-10


# ---- test: response to gate and drain ----
def responses(VG, VD):
    U = solve(VG, VD)
    cqs = 0.5 * dos * expit((-eps0 - U) / kT)
    cqd = 0.5 * dos * expit((-VD - eps0 - U) / kT)
    den = 1 + (cqs + cqd) / C_sum
    return -aG / den, -(aD + cqd / C_sum) / den, cqs, cqd


h = 1e-4
for VG, VD in ((0.0, 0.5), (0.6, 0.5), (0.6, 0.03), (0.4, 0.0)):
    gate_fd = (solve(VG + h, VD) - solve(VG - h, VD)) / (2 * h)
    drain_fd = (solve(VG, VD + h) - solve(VG, VD - h)) / (2 * h)
    gate_an, drain_an = responses(VG, VD)[:2]
    assert abs(gate_fd - gate_an) < 1e-5
    assert abs(drain_fd - drain_an) < 1e-5

# ---- worked example ----
N0 = 2 * stream(0.0, 0.0)
NS, ND = stream(U_on, 0.0), stream(U_on, VD_on)
N_on = NS + ND
U_laplace = -(aG * VG_on + aD * VD_on)
U_charge = (N_on - N0) / C_sum
dUdG, dUdD, CQS, CQD = responses(VG_on, VD_on)
U_eq = solve(VG_on, 0.0)
N_eq = 2 * stream(U_eq, 0.0)
N_frozen = stream(U_eq, 0.0) + stream(U_eq, VD_on)
U_nod = solve(VG_on, VD_on, shares=(aG, aS + aD, 0.0))
N_nod = stream(U_nod, 0.0) + stream(U_nod, VD_on)
U_eq_nod = solve(VG_on, 0.0, shares=(aG, aS + aD, 0.0))
assert abs(U_eq_nod - U_eq) < 1e-12
full_plane = 2 * half_plane_density(eps0 + U_eq, 0.0)
assert abs(full_plane / N_eq - 1) < 1e-6
assert abs(N_frozen / N_eq - 0.5) < 1e-4
assert U_nod < U_eq and N_frozen < N_nod < N_eq

print(f"mass {mass} m_e, valleys {valleys}, temperature {temperature:.0f} K")
print(f"insulator: permittivity {permittivity}, thickness {thickness} angstrom")
print(f"shares aG, aS, aD = {aG:.3f}, {aS:.3f}, {aD:.3f}")
print(f"eps0 - EF = {eps0:.2f} eV; VG = {VG_on} V, VD = {VD_on} V, VS = 0 V")
print(f"kT = {kT:.6f} eV")
print(f"hbar^2/m_e = {hbar2_over_me:.5f} eV angstrom^2")
print(f"e^2/(4 pi eps_0) = {coulomb:.5f} eV angstrom")
print(f"density of states D = {dos:.6f} 1/(eV angstrom^2)")
print(f"prefactor D kT/2 = {0.5*dos*kT:.5e} 1/angstrom^2")
print(f"C_G = {C_gate:.6e} e^2/(eV angstrom^2)")
print(f"C_sum = {C_sum:.6e} e^2/(eV angstrom^2)")
print(f"1/C_sum = {1/C_sum:.3f} eV angstrom^2")
print(f"N0 = {N0:.4e} 1/angstrom^2")
print(f"terminal part of U = {U_laplace:.5f} eV")
print(f"charge part of U = {U_charge:.5f} eV")
print(f"root U = {U_on:.5f} eV = {U_on/hartree:.6f} hartree")
print(f"edge at top, eps0 + U - EF = {eps0+U_on:.5f} eV")
print(f"source argument (EF-eps0-U)/kT = {(-eps0-U_on)/kT:.4f}")
print(f"drain argument = {(-VD_on-eps0-U_on)/kT:.4f}")
print(f"N_S = {NS:.5e} 1/angstrom^2, N_D = {ND:.3e} 1/angstrom^2")
print(f"N = {N_on:.5e} 1/angstrom^2 = {N_on*bohr**2:.5e} 1/bohr^2")
print(f"C_QS/C_sum = {CQS/C_sum:.4f}, C_QD/C_sum = {CQD/C_sum:.3e}")
print(f"dU/dVG = {dUdG:.4f} eV/V, dU/dVD = {dUdD:.5f} eV/V")
print("drain comparison at the same VG (U in eV, N in 1/angstrom^2):")
print(f"  VD = 0:                    U = {U_eq:.5f}, N = {N_eq:.5e}")
print(f"  VD on, U frozen:           U = {U_eq:.5f}, N = {N_frozen:.5e}")
print(f"  VD on, aD = 0, consistent: U = {U_nod:.5f}, N = {N_nod:.5e}")
print(f"  VD on, aD kept:            U = {U_on:.5f}, N = {N_on:.5e}")
print(f"N ratios to VD = 0: frozen {N_frozen/N_eq:.4f}, "
      f"aD = 0 {N_nod/N_eq:.4f}, full {N_on/N_eq:.4f}")
print(f"gate sweep at VD = {VD_on} V: VG (V), U (eV), N (1/angstrom^2), dU/dVG")
for VG in (0.0, 0.2, 0.4, 0.6, 0.8):
    U = solve(VG, VD_on)
    n = stream(U, 0.0) + stream(U, VD_on)
    print(f"  {VG:.1f}  {U:.5f}  {n:.4e}  {responses(VG, VD_on)[0]:.4f}")
print("Laplace test shares (gate, source, drain): "
      + ", ".join(f"{s:.4f}" for s in shares_lap))
print(f"trajectory test: states with k<0 filled by source: at top "
      f"{int(np.sum(from_source(x_top, -k_half)))}, source side "
      f"{turned_back}, of {len(k_half)}")
print("PASS")
```

Printed output:

```
mass 0.2 m_e, valleys 2, temperature 300 K
insulator: permittivity 4.0, thickness 10.0 angstrom
shares aG, aS, aD = 0.880, 0.085, 0.035
eps0 - EF = 0.30 eV; VG = 0.6 V, VD = 0.5 V, VS = 0 V
kT = 0.025852 eV
hbar^2/m_e = 7.61996 eV angstrom^2
e^2/(4 pi eps_0) = 14.39965 eV angstrom
density of states D = 0.016709 1/(eV angstrom^2)
prefactor D kT/2 = 2.15984e-04 1/angstrom^2
C_G = 2.210540e-03 e^2/(eV angstrom^2)
C_sum = 2.511977e-03 e^2/(eV angstrom^2)
1/C_sum = 398.093 eV angstrom^2
N0 = 3.9416e-09 1/angstrom^2
terminal part of U = -0.54550 eV
charge part of U = 0.19103 eV
root U = -0.35447 eV = -0.013027 hartree
edge at top, eps0 + U - EF = -0.05447 eV
source argument (EF-eps0-U)/kT = 2.1070
drain argument = -17.2339
N_S = 4.79866e-04 1/angstrom^2, N_D = 7.077e-12 1/angstrom^2
N = 4.79866e-04 1/angstrom^2 = 1.34376e-04 1/bohr^2
C_QS/C_sum = 2.9653, C_QD/C_sum = 1.090e-07
dU/dVG = -0.2219 eV/V, dU/dVD = -0.00883 eV/V
drain comparison at the same VG (U in eV, N in 1/angstrom^2):
  VD = 0:                    U = -0.32174, N = 5.18130e-04
  VD on, U frozen:           U = -0.32174, N = 2.59065e-04
  VD on, aD = 0, consistent: U = -0.35002, N = 4.47074e-04
  VD on, aD kept:            U = -0.35447, N = 4.79866e-04
N ratios to VD = 0: frozen 0.5000, aD = 0 0.8629, full 0.9261
gate sweep at VD = 0.5 V: VG (V), U (eV), N (1/angstrom^2), dU/dVG
  0.0  -0.01750  3.8782e-09  -0.8799
  0.2  -0.19218  3.3102e-06  -0.8376
  0.4  -0.30364  1.6544e-04  -0.3166
  0.6  -0.35447  4.7987e-04  -0.2219
  0.8  -0.39697  8.1520e-04  -0.2071
Laplace test shares (gate, source, drain): 0.7057, 0.2091, 0.0853
trajectory test: states with k<0 filled by source: at top 0, source side 9, of 20
PASS
```
